# Does a Bloch-oscillating electron always move its centre of mass?: verification in Python

```python
# Result under test: in a tight-binding superlattice with a static field the mean
# position of an electron oscillates with peak-to-peak size 4*J*|K|/eps (in wells).
#   J   : nearest-neighbour hopping, band = -2 J cos(kappa), width 4 J
#   eps : potential-energy step e*F*d between wells; potential rises with n
#   K   : first-neighbour coherence, sum of conj(c[n])*c[n+1]
# One occupied well has K = 0 and only breathes; a smooth broad packet has K near 1.
# Energies in meV, lengths in nm, times in ps.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import jv, iv

hbar = const.hbar / const.e * 1e15                       # meV ps
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e21  # meV nm^2
k_boltzmann = const.k / const.e * 1e3                    # meV / K
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12  # meV nm

well_width, barrier_width = 7.0, 2.0
barrier_height, mass_well, mass_barrier = 250.0, 0.067, 0.09
field_kv_cm = 12.0
period_length = well_width + barrier_width
field = field_kv_cm * 1e5 * 1e-9 * 1e3                   # meV / nm
eps = field * period_length
bloch_period = 2 * np.pi * hbar / eps


def layer_profile(width, step):
    """Potential and kinetic links of one period, well in the middle."""
    n_well = int(round(width / step))
    n_half = int(round(barrier_width / 2 / step))
    in_well = np.array([False] * n_half + [True] * n_well + [False] * n_half)
    potential = np.where(in_well, 0.0, barrier_height)
    mass = np.where(in_well, mass_well, mass_barrier)
    link = kinetic / step**2 * 2 / (mass + np.roll(mass, -1))
    return potential + link + np.roll(link, 1), link


def minibands(width, step, kappas):
    diagonal, link = layer_profile(width, step)
    bands = []
    for kappa in kappas:
        h = np.diag(diagonal).astype(complex)
        h -= np.diag(link[:-1], 1) + np.diag(link[:-1], -1)
        h[-1, 0] -= link[-1] * np.exp(1j * kappa)
        h[0, -1] -= link[-1] * np.exp(-1j * kappa)
        bands.append(np.linalg.eigvalsh(h)[:2])
    return np.array(bands)


kappas = 2 * np.pi * np.arange(64) / 64
step = 0.25
bands = minibands(well_width, step, kappas)
lowest = bands[:, 0]
width_band = np.ptp(lowest)
gap = bands[:, 1].min() - lowest.max()
J = -np.mean(lowest * np.cos(kappas))
J2 = -np.mean(lowest * np.cos(2 * kappas))
fine = minibands(well_width, step / 2, np.array([0.0, np.pi]))[:, 0]
assert abs(np.ptp(fine) / width_band - 1) < 0.02   # grid error of the miniband
assert abs(4 * J / width_band - 1) < 0.03          # cosine band is a fair model

# ---------- tight-binding chain, propagated by diagonalization ----------
sites = np.arange(-40, 41)
times = np.linspace(0, bloch_period, 201)
omega = eps / hbar


def chain(second=0.0, extra=0.0):
    h = np.diag(eps * sites + extra * np.ones(len(sites)))
    for distance, hop in ((1, J), (2, second)):
        off = np.full(len(sites) - distance, -hop)
        h += np.diag(off, distance) + np.diag(off, -distance)
    return h


def propagate(h, start, when):
    energy, vectors = eigh(h)
    phases = np.exp(-1j * np.outer(energy, when) / hbar)
    return vectors @ (phases * (vectors.T @ start)[:, None])


def mean_and_variance(psi, position):
    p = np.abs(psi)**2
    mean = position @ p
    return mean, position**2 @ p - mean**2


ladder = np.linalg.eigvalsh(chain())
assert np.allclose(np.diff(ladder[30:51]), eps, atol=1e-8)

# General law of the mean, on an arbitrary complex state
rng = np.random.default_rng(5)
state = np.zeros(len(sites), complex)
state[37:44] = rng.normal(size=7) + 1j * rng.normal(size=7)
state /= np.linalg.norm(state)
K_random = np.vdot(state[:-1], state[1:])
mean_random, _ = mean_and_variance(propagate(chain(), state, times), sites)
theta = np.angle(K_random)
law = mean_random[0] - 2 * J / eps * abs(K_random) * (
    np.cos(theta) - np.cos(theta - omega * times))
assert np.allclose(mean_random, law, atol=1e-8)

# One occupied well
single = (sites == 0).astype(float)
psi_single = propagate(chain(), single, times)
mean_single, var_single = mean_and_variance(psi_single, sites)
bessel = jv(sites[:, None], 4 * J / eps * np.sin(omega * times / 2))**2
assert np.allclose(np.abs(psi_single)**2, bessel, atol=1e-9)
assert np.max(np.abs(mean_single)) < 1e-9
assert np.allclose(var_single, 8 * (J / eps)**2 * np.sin(omega * times / 2)**2,
                   atol=1e-8)
p_long = np.abs(propagate(chain(second=0.3 * J), single, times))**2
assert np.allclose(p_long, p_long[::-1], atol=1e-9)
assert np.max(np.abs(p_long - bessel)) > 0.01      # the extra hopping does matter

# Broad smooth packet
sigma = 3.0
packet = np.exp(-sites**2 / (4 * sigma**2))
packet /= np.linalg.norm(packet)
K_packet = packet[:-1] @ packet[1:]
assert abs(K_packet - np.exp(-1 / (8 * sigma**2))) < 1e-6
mean_packet, var_packet = mean_and_variance(propagate(chain(), packet, times), sites)
assert abs(np.ptp(mean_packet) - 4 * J * K_packet / eps) < 1e-6
breath = (2 * J / eps)**2 / (4 * sigma**2)
var_law = sigma**2 + breath * np.sin(omega * times)**2
# the law keeps only the leading order in the momentum spread
assert np.max(np.abs(var_packet - var_law)) < 0.15 * breath

# Broad packet on alternate wells
comb = np.where(sites % 2 == 0, packet, 0.0)
comb /= np.linalg.norm(comb)
mean_comb, var_comb = mean_and_variance(propagate(chain(), comb, times), sites)
assert np.max(np.abs(mean_comb)) < 1e-8
mean_comb2, _ = mean_and_variance(propagate(chain(second=J2), comb, times), sites)
K2_comb = comb[:-2] @ comb[2:]
assert abs(np.ptp(mean_comb2) - 4 * abs(J2) * K2_comb / eps) < 1e-6

# ---------- full continuum problem: all minibands and the field ----------
wells = 41
diagonal, link = layer_profile(well_width, step)
diagonal, link = np.tile(diagonal, wells), np.tile(link, wells)
z = (np.arange(len(diagonal)) + 0.5) * step - wells * period_length / 2
_, band_states = eigh_tridiagonal(diagonal, -link[:-1], select='i',
                                  select_range=(0, wells - 1))
centres, mix = eigh(band_states.T @ (z[:, None] * band_states))
wannier = band_states @ mix
wannier *= np.sign(wannier.sum(axis=0))
assert np.allclose(np.diff(centres[10:31]), period_length, atol=0.01)
energy, vectors = eigh_tridiagonal(diagonal + field * z, -link[:-1])
times_c = np.linspace(0, bloch_period, 41)
phases = np.exp(-1j * np.outer(energy, times_c) / hbar)


def continuum(start):
    psi = vectors @ (phases * (vectors.T @ start)[:, None])
    mean, variance = mean_and_variance(psi, z)
    outside = 1 - np.sum(np.abs(wannier.T @ psi)**2, axis=0)
    return psi, mean, variance, outside


start_single = wannier[:, wells // 2]
weights = packet[20:61] / np.linalg.norm(packet[20:61])
psi_c, mean_c1, var_c1, out_1 = continuum(start_single)
_, mean_c2, _, out_2 = continuum(wannier @ weights)
return_probability = abs(start_single @ psi_c[:, -1])**2
excursion = 4 * J * K_packet / field
growth = np.sqrt(var_c1[20] - var_c1[0])
rms_peak = np.sqrt(8) * J / field
assert np.ptp(mean_c1) < 0.03 * excursion
assert abs(np.ptp(mean_c2) / excursion - 1) < 0.03
assert mean_c2[20] < mean_c2[0]                    # moves down the potential
assert abs(growth / rms_peak - 1) < 0.03
assert return_probability > 0.99

# ---------- effects left out of the ideal chain ----------
dephasing_time = 1.0
coherence_left = np.exp(-bloch_period / dephasing_time)


def thermal_coherence(temperature):
    x = 2 * J / (k_boltzmann * temperature)
    weight = np.exp(x * (np.cos(kappas) - 1))
    value = weight @ np.cos(kappas) / weight.sum()
    assert abs(value - iv(1, x) / iv(0, x)) < 1e-8
    return value


K_cold, K_warm = thermal_coherence(10.0), thermal_coherence(300.0)
permittivity, inplane_radius = 13.0, 10.0
hole = -coulomb / permittivity / np.hypot(sites * period_length, inplane_radius)
mean_hole, _ = mean_and_variance(propagate(chain(extra=hole), single, times), sites)
wide = minibands(well_width + step, step, kappas)[:, 0]
rough_shift = wide.mean() - lowest.mean()
uneven = np.where(sites == 1, rough_shift, 0.0)
mean_rough, _ = mean_and_variance(propagate(chain(extra=uneven), single, times), sites)
assert np.max(np.abs(mean_hole)) > 0.005
assert np.max(np.abs(mean_rough)) > 0.005

d = period_length
print(f"well, barrier, period: {well_width}, {barrier_width}, {d} nm")
print(f"barrier height: {barrier_height / 1000:.2f} eV")
print(f"masses well, barrier: {mass_well}, {mass_barrier} m_e")
print(f"field: {field_kv_cm:.0f} kV/cm")
print(f"lowest miniband: {lowest.min():.2f} to {lowest.max():.2f} meV")
print(f"miniband width: {width_band:.2f} meV")
print(f"same width, grid step halved: {np.ptp(fine):.2f} meV")
print(f"gap to second miniband: {gap:.1f} meV")
print(f"hopping J: {J:.3f} meV, 4J: {4 * J:.2f} meV")
print(f"second-neighbour hopping J2: {J2:.3f} meV")
print(f"ladder step eFd: {eps:.2f} meV, J/eFd: {J / eps:.4f}")
print(f"Bloch period: {bloch_period:.4f} ps")
print(f"Bloch frequency: {1 / bloch_period:.3f} THz")
print(f"packet rms width: {sigma:.0f} wells = {sigma * d:.0f} nm")
print(f"packet coherence K: {K_packet:.4f}")
print("t/T_B | one well: mean, rms | packet: mean, rms (nm)")
for i in (0, 50, 100, 150, 200):
    m1 = round(mean_single[i] * d, 6) + 0.0
    r1 = np.sqrt(max(var_single[i], 0)) * d
    m2 = round(mean_packet[i] * d, 6) + 0.0
    r2 = np.sqrt(var_packet[i]) * d
    print(f"{i / 200:.2f} | {m1:.2f}, {r1:.2f} | {m2:.2f}, {r2:.2f}")
print(f"packet excursion: {excursion:.2f} nm = {excursion / d:.3f} wells")
print(f"one-well peak rms: {rms_peak:.2f} nm = {rms_peak / d:.3f} wells")
print(f"one well, stay probability at T_B/2: {abs(psi_single[40, 100])**2:.4f}")
print(f"alternate-well packet rms at start: {np.sqrt(var_comb[0]):.2f} wells")
print(f"its excursion with J2 = 0: {np.ptp(mean_comb) * d:.1e} nm")
print(f"its excursion with J2: {np.ptp(mean_comb2) * d:.2f} nm")
print(f"its second-neighbour coherence K2: {K2_comb:.4f}")
print("Continuum, all minibands:")
print(f"  one-well mean, peak to peak: {np.ptp(mean_c1):.3f} nm")
print(f"  one-well rms growth at T_B/2: {growth:.2f} nm")
print(f"  one-well return probability at T_B: {return_probability:.5f}")
print(f"  packet excursion: {np.ptp(mean_c2):.2f} nm")
print(f"  max outside band, one well: {out_1.max():.1e}")
print(f"  max outside band, packet: {out_2.max():.1e}")
print("Neglected effects:")
print(f"  dephasing time (rough): {dephasing_time:.0f} ps")
print(f"  coherence left after T_B: {coherence_left:.3f}")
print(f"  thermal K at 10 K: {K_cold:.3f}, at 300 K: {K_warm:.3f}")
print(f"  hole: permittivity {permittivity:.0f}, radius {inplane_radius:.0f} nm")
print(f"  hole energy, own well: {hole[40]:.2f} meV, next: {hole[41]:.2f} meV")
print(f"  one-well mean moved by hole: {np.max(np.abs(mean_hole)) * d:.2f} nm")
print(f"  miniband-centre shift, every well {step} nm wider: {rough_shift:.2f} meV")
print(f"  one-well mean moved by this shift on the uphill neighbour only, hopping unchanged: {np.max(np.abs(mean_rough)) * d:.2f} nm")
print("verified")
```

Printed output:

```
well, barrier, period: 7.0, 2.0, 9.0 nm
barrier height: 0.25 eV
masses well, barrier: 0.067, 0.09 m_e
field: 12 kV/cm
lowest miniband: 37.28 to 65.61 meV
miniband width: 28.34 meV
same width, grid step halved: 28.33 meV
gap to second miniband: 92.6 meV
hopping J: 6.965 meV, 4J: 27.86 meV
second-neighbour hopping J2: -0.694 meV
ladder step eFd: 10.80 meV, J/eFd: 0.6449
Bloch period: 0.3829 ps
Bloch frequency: 2.611 THz
packet rms width: 3 wells = 27 nm
packet coherence K: 0.9862
t/T_B | one well: mean, rms | packet: mean, rms (nm)
0.00 | 0.00, 0.00 | 0.00, 27.00
0.25 | 0.00, 11.61 | -11.45, 27.07
0.50 | 0.00, 16.42 | -22.90, 27.00
0.75 | 0.00, 11.61 | -11.45, 27.07
1.00 | 0.00, 0.00 | 0.00, 27.00
packet excursion: 22.90 nm = 2.544 wells
one-well peak rms: 16.42 nm = 1.824 wells
one well, stay probability at T_B/2: 0.0076
alternate-well packet rms at start: 3.00 wells
its excursion with J2 = 0: 4.9e-13 nm
its excursion with J2: 2.19 nm
its second-neighbour coherence K2: 0.9460
Continuum, all minibands:
  one-well mean, peak to peak: 0.211 nm
  one-well rms growth at T_B/2: 16.52 nm
  one-well return probability at T_B: 0.99758
  packet excursion: 23.45 nm
  max outside band, one well: 2.4e-03
  max outside band, packet: 2.7e-03
Neglected effects:
  dephasing time (rough): 1 ps
  coherence left after T_B: 0.682
  thermal K at 10 K: 0.969, at 300 K: 0.260
  hole: permittivity 13, radius 10 nm
  hole energy, own well: -11.08 meV, next: -8.23 meV
  one-well mean moved by hole: 9.53 nm
  miniband-centre shift, every well 0.25 nm wider: -2.34 meV
  one-well mean moved by this shift on the uphill neighbour only, hopping unchanged: 0.92 nm
verified
```
